# Screened plasma wavelength of heavily doped n-type silicon: a numerical check

```python
# Result under test: the screened plasma wavelength (in vacuum) is
#   lambda_p = 2 pi c / omega_p,  omega_p^2 = n e^2 / (eps0 eps_b m),
# about 5.8 um for silicon with n = 1e20 cm^-3 and m = 0.26 m_e.
# n: electron density; eps_b: relative permittivity of the bound charge;
# m: optical mass; tau: scattering time; alpha: nonparabolicity (1/eV).
# SI units inside, except energies (eV), wavelengths (um) and masses (m_e).
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp, trapezoid
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

density = 1e20 * 1e6
mass_ratio = 0.26
eps_b = 11.7
m_long, m_trans = 0.916, 0.19
mobility = 100e-4
alpha = 0.5
temperature = 300.0
oscillator_energy = 4.0
e, me, eps0, c, hbar = sc.e, sc.m_e, sc.epsilon_0, sc.c, sc.hbar


def plasma_frequency(n, mass, eps):
    return np.sqrt(n * e**2 / (eps0 * eps * mass * me))


def wavelength_um(omega):
    return 2 * np.pi * c / omega * 1e6


omega_p = plasma_frequency(density, mass_ratio, eps_b)
lambda_p = wavelength_um(omega_p)
energy_p = hbar * omega_p / e
assert abs(lambda_p - 5.8) < 0.05


# Six valleys move separately but feel one common longitudinal field.
def valley_mode_frequency(ml, mt, direction):
    inverse_masses = []
    for axis in range(3):
        diagonal = np.full(3, 1 / (mt * me))
        diagonal[axis] = 1 / (ml * me)
        inverse_masses += [np.diag(diagonal)] * 2
    field_per_displacement = (e * density / 6 / (eps0 * eps_b)
                              * np.outer(direction, direction))
    stiffness = np.zeros((18, 18))
    for i in range(6):
        for j in range(6):
            stiffness[3*i:3*i+3, 3*j:3*j+3] = (
                e * inverse_masses[i] @ field_per_displacement)
    return np.sqrt(np.max(np.linalg.eigvals(stiffness).real))


mass_from_valleys = 3 / (1 / m_long + 2 / m_trans)
omega_valleys = plasma_frequency(density, mass_from_valleys, eps_b)
rng = np.random.default_rng(1)
for _ in range(5):
    direction = rng.normal(size=3)
    direction /= np.linalg.norm(direction)
    mode = valley_mode_frequency(m_long, m_trans, direction)
    assert abs(mode / omega_valleys - 1) < 1e-7
    mode = valley_mode_frequency(mass_ratio, mass_ratio, direction)
    assert abs(mode / omega_p - 1) < 1e-7
mass_dos = (m_long * m_trans**2) ** (1 / 3)
lambda_dos_mass = wavelength_um(plasma_frequency(density, mass_dos, eps_b))

# Damping: the zero of the real permittivity, found from driven motion.
tau = mobility * mass_ratio * me / e
damping = 1 / (omega_p * tau)


def real_permittivity_from_motion(w):
    # time in 1/omega_p, polarization in eps0*eps_b*field amplitude
    period = 2 * np.pi / w
    start = 30 / damping
    times = start + np.arange(800) * period / 200
    motion = solve_ivp(
        lambda t, y: [y[1], np.cos(w * t) - damping * y[1]],
        (0, times[-1]), [0.0, 0.0], method="DOP853",
        t_eval=times, rtol=1e-9, atol=1e-11)
    return 1 + 2 * np.mean(motion.y[0] * np.cos(w * times))


zero_from_motion = brentq(real_permittivity_from_motion, 0.8, 1.2, xtol=1e-8)
omega_damped = np.sqrt(omega_p**2 - 1 / tau**2)
assert abs(zero_from_motion - omega_damped / omega_p) < 1e-5
lambda_damped = wavelength_um(omega_damped)


# Normal-incidence reflectance from continuity of both tangential fields.
def reflectance(lam_um, rate):
    w = 2 * np.pi * c / (lam_um * 1e-6)
    eps = eps_b * (1 - omega_p**2 / (w**2 + 1j * w * rate))
    index = np.sqrt(complex(eps))
    r, _ = np.linalg.solve(np.array([[-1, 1], [1, index]]), [1, 1])
    return abs(r) ** 2


def reflectance_minimum(rate):
    return minimize_scalar(lambda x: reflectance(x, rate), method="bounded",
                           bounds=(3.0, 0.9999 * lambda_p),
                           options={"xatol": 1e-9})


clean = reflectance_minimum(0.0)
lossy = reflectance_minimum(1 / tau)
lambda_min = lambda_p * np.sqrt((eps_b - 1) / eps_b)
assert abs(clean.x / lambda_min - 1) < 1e-5 and clean.fun < 1e-8
assert abs(reflectance(1.2 * lambda_p, 0.0) - 1) < 1e-10
assert 3.1 < lossy.x < 0.999 * lambda_p

# Inverse optical mass relative to its band-edge value, by quadrature.
root_gamma = np.linspace(0, np.sqrt(1.5), 20001)
gamma = root_gamma**2
dos = (6 / (2 * np.pi**2) * (2 * mass_dos * me * e / hbar**2) ** 1.5
       * root_gamma)


def band_average(a, temp):
    kt = sc.k * temp / e
    slope = 1 / np.sqrt(1 + 4 * a * gamma)
    energy = 2 * gamma / (1 + np.sqrt(1 + 4 * a * gamma))

    def integral(values):
        return trapezoid(values * dos * 2 * root_gamma, root_gamma)

    level = brentq(lambda mu: integral(expit((mu - energy) / kt)) / density - 1,
                   -0.2, 0.5)
    f = expit((level - energy) / kt)
    minus_df = f * expit((energy - level) / kt) / kt
    ratio = integral(2 * gamma / 3 * slope**2 * minus_df) / density
    return ratio, level


parabolic_ratio, fermi_parabolic = band_average(0.0, temperature)
assert abs(parabolic_ratio - 1) < 1e-5
cold_ratio, cold_level = band_average(alpha, 10.0)
# tolerance covers the thermal correction of order (kT/E_F)^2
assert abs(cold_ratio * (1 + 2 * alpha * cold_level) - 1) < 1e-3
curved_ratio, fermi_curved = band_average(alpha, temperature)
mass_curved = mass_ratio / curved_ratio
omega_curved = plasma_frequency(density, mass_curved, eps_b)
lambda_curved = wavelength_um(omega_curved)
tau_curved = mobility * mass_curved * me / e
lambda_combined = wavelength_um(np.sqrt(omega_curved**2 - 1 / tau_curved**2))
lambda_inactive = wavelength_um(
    plasma_frequency(0.9 * density, mass_ratio, eps_b))
eps_dispersed = 1 + (eps_b - 1) / (1 - (energy_p / oscillator_energy) ** 2)
lambda_dispersed = wavelength_um(
    plasma_frequency(density, mass_ratio, eps_dispersed))
lambda_bare = wavelength_um(plasma_frequency(density, mass_ratio, 1.0))


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


def shift(value):
    return 100 * (value / lambda_p - 1)


show("electron density", density / 1e6, "cm^-3")
show("optical mass", mass_ratio, "m_e")
show("background permittivity", eps_b)
show("plasma angular frequency", omega_p, "rad/s")
show("plasma energy", energy_p, "eV")
show("screened plasma wavelength", lambda_p, "um")
show("wavelength if eps_b is left out", lambda_bare, "um")
show("longitudinal valley mass", m_long, "m_e")
show("transverse valley mass", m_trans, "m_e")
show("optical mass from valleys", mass_from_valleys, "m_e")
show("wavelength with that mass", wavelength_um(omega_valleys), "um")
show("density-of-states mass of one valley", mass_dos, "m_e")
show("wavelength if that mass is misused", lambda_dos_mass, "um")
show("reflectance minimum, undamped", lambda_min, "um")
show("mobility", mobility * 1e4, "cm2/Vs")
show("scattering time", tau * 1e15, "fs")
show("omega_p times tau", omega_p * tau)
show("zero of real permittivity, damped", lambda_damped, "um")
show("shift from damping", shift(lambda_damped), "percent", 2)
show("reflectance minimum, damped", lossy.x, "um")
show("reflectance there", lossy.fun, "", 3)
show("temperature", temperature, "K")
show("thermal energy kT", sc.k * temperature / e, "eV")
show("Fermi level above band edge, parabolic", fermi_parabolic, "eV")
show("inverse-mass ratio R, parabolic", parabolic_ratio, "", 6)
show("nonparabolicity", alpha, "1/eV")
show("Fermi level above band edge, nonparabolic", fermi_curved, "eV")
show("inverse-mass ratio R, nonparabolic", curved_ratio)
show("optical mass, nonparabolic", mass_curved, "m_e")
show("wavelength, nonparabolic", lambda_curved, "um")
show("shift from nonparabolicity", shift(lambda_curved), "percent", 2)
show("zero of real permittivity, damped, nonparabolic", lambda_combined, "um")
show("shift from both", shift(lambda_combined), "percent", 2)
show("wavelength, 10 percent inactive donors", lambda_inactive, "um")
show("shift from inactive donors", shift(lambda_inactive), "percent", 2)
show("bound-electron oscillator energy", oscillator_energy, "eV")
show("shift from dispersion of eps_b", shift(lambda_dispersed), "percent", 2)
print("every check passed")
```

It prints:

```
electron density: 1e+20 cm^-3
optical mass: 0.26 m_e
background permittivity: 11.7
plasma angular frequency: 3.235e+14 rad/s
plasma energy: 0.2129 eV
screened plasma wavelength: 5.824 um
wavelength if eps_b is left out: 1.703 um
longitudinal valley mass: 0.916 m_e
transverse valley mass: 0.19 m_e
optical mass from valleys: 0.2582 m_e
wavelength with that mass: 5.804 um
density-of-states mass of one valley: 0.321 m_e
wavelength if that mass is misused: 6.47 um
reflectance minimum, undamped: 5.569 um
mobility: 100 cm2/Vs
scattering time: 14.78 fs
omega_p times tau: 4.781
zero of real permittivity, damped: 5.955 um
shift from damping: 2.3 percent
reflectance minimum, damped: 5.321 um
reflectance there: 0.0961
temperature: 300 K
thermal energy kT: 0.02585 eV
Fermi level above band edge, parabolic: 0.06533 eV
inverse-mass ratio R, parabolic: 1
nonparabolicity: 0.5 1/eV
Fermi level above band edge, nonparabolic: 0.06123 eV
inverse-mass ratio R, nonparabolic: 0.9084
optical mass, nonparabolic: 0.2862 m_e
wavelength, nonparabolic: 6.11 um
shift from nonparabolicity: 4.9 percent
zero of real permittivity, damped, nonparabolic: 6.235 um
shift from both: 7.1 percent
wavelength, 10 percent inactive donors: 6.139 um
shift from inactive donors: 5.4 percent
bound-electron oscillator energy: 4 eV
shift from dispersion of eps_b: 0.13 percent
every check passed
```
